# Logarithmic divergence of the direct second-order correlation energy in metals: verification in Python

```python
# Direct second-order correlation energy per electron of 3D jellium (Hartree units):
#   e2d = -int G(x) dx/x,  x = q/kF,  G(0) = C = 2(1-ln2)/pi^2   (log divergence).
# Simple-cubic mesh of spacing D, rho = kF/D, q=0 omitted: e2d -> -C[ln rho + ln b + A].
# RPA: e = int F dx/x, F = (3kF^2/4pi) x^4 int du [ln(1+y)-y], y = kappa^2 L/x^2,
# kappa^2 = 4/(pi kF); finite, effective cutoff xc = kappa exp(<ln R>/2 - 1/4).
# L(z,u): Lindhard function, z = x/2, u = omega/(q kF); R(u) = L(0,u).
# Z(s): Epstein zeta function of the simple cubic lattice.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
from scipy.signal import fftconvolve
from scipy.special import gamma, digamma
from scipy.constants import physical_constants
from pyscf.dft import libxc

pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]
C = 2*(1 - np.log(2))/pi**2
H = 0.25
U = np.exp(np.arange(-30, 14.01, H))      # trapezoid rule in ln u

def panels(a, b, n, order=12):
    t, w = leggauss(order)
    e = np.linspace(a, b, n + 1)
    hw, mid = np.diff(e)/2, (e[1:] + e[:-1])/2
    return (mid[:, None] + hw[:, None]*t).ravel(), (hw[:, None]*w).ravel()

def lind(x):
    z = np.atleast_1d(x)[:, None]/2
    val = (0.5 + (1 - z*z + U*U)/(8*z)*np.log1p(4*z/((z - 1)**2 + U*U))
           - U/2*(np.arctan((1 + z)/U) + np.arctan((1 - z)/U)))
    return np.maximum(val, 0.0)

def G(x):
    return 6/pi**3*H*(lind(x)**2 @ U)

def kfermi(rs):
    return (9*pi/4)**(1/3)/rs

def F(x, rs):
    x = np.atleast_1d(x); kf = kfermi(rs)
    y = 4/(pi*kf)*lind(x)/x[:, None]**2
    f = np.where(y < 1e-4, -y**2/2 + y**3/3 - y**4/4, np.log1p(y) - y)
    return 3*kf**2/(4*pi)*x**4*H*(f @ U)

def G_momentum(x):
    lo = max(-x/2, -1.0)
    cuts = [lo, 1 - x, 1.0] if x < 2 else [lo, 1.0]
    p = [panels(cuts[i], cuts[i + 1], 1, 80) for i in range(len(cuts) - 1)]
    k = np.concatenate([a for a, _ in p]); w = np.concatenate([b for _, b in p])
    w = w*pi*(1 - k*k - np.maximum(0, 1 - (k + x)**2))
    return 3/(4*pi**4*x*x)*(w @ (1/(k[:, None] + k[None, :] + x)) @ w)

# small-q coefficient and frequency form
mu, wmu = panels(0, 1, 1, 80)
S = mu[:, None] + mu[None, :]
J1 = (wmu*mu) @ (1/S) @ (wmu*mu)
J2 = (wmu*mu) @ (1/S**2) @ (wmu*mu)
Ru = np.where(U > 1e3, 1/(3*U**2) - 1/(5*U**4), 1 - U*np.arctan(1/U))
I1, I2 = H*(Ru @ U), H*(Ru**2 @ U)
assert abs(3*J1/pi**2 - C) < 1e-8
assert abs(I2 - pi*(1 - np.log(2))/3) < 1e-9 and abs(I1 - pi/4) < 1e-6
for u0 in (0.3, 2.0):
    assert abs(wmu @ (mu**2/(mu**2 + u0**2)) - (1 - u0*np.arctan(1/u0))) < 1e-10
for x in (0.01, 0.5, 1.5, 3.0):
    assert abs(G_momentum(x)/G(x)[0] - 1) < 1e-6
assert abs(G_momentum(1e-3)/C - 1) < 1e-5
lnR = H*((Ru**2*np.log(Ru)) @ U)/I2
print(f"C = {C:.6f} Ha; C ln2 = {C*np.log(2):.6f} Ha = {C*np.log(2)*EV:.4f} eV")
print(f"C/3 = {C/3:.6f} Ha; C/2 = {C/2:.6f} Ha")
print(f"int mu mu'/(mu+mu') = {J1:.6f}; int R^2 du = {I2:.6f}; int R du = {I1:.6f}")
for x in (0.01, 0.5, 1.0, 2.0, 3.0):
    print(f"G(x={x}) = {G(x)[0]:.6f} Ha")

# continuum integrals over ln x
XMIN, XCUT = 1e-6, 6.0
parts = [panels(np.log(XMIN), np.log(2), 15), panels(np.log(2), np.log(XCUT), 2),
         panels(np.log(XCUT), np.log(400), 5)]
lx = np.concatenate([p[0] for p in parts]); lw = np.concatenate([p[1] for p in parts])
lnb = (lw @ G(np.exp(lx)))/C + np.log(XMIN)
e_rpa = lambda rs: lw @ F(np.exp(lx), rs)

# lattice constants from the theta function
jj = np.arange(-6, 7)
th3 = lambda t: np.exp(-pi*jj**2*t).sum()**3 - 1
Jth = lambda s: quad(lambda t: (t**(s/2 - 1) + t**((3 - s)/2 - 1))*th3(t), 1, 30)[0]
A = (Jth(3) - 2/3 + np.log(pi) - digamma(1.5))/2
Z1 = pi**0.5/gamma(0.5)*(Jth(1) - 1 - 2)
print(f"ln b = {lnb:.5f}; b = {np.exp(lnb):.5f}; A = {A:.5f}; Z(1) = {Z1:.5f}")

# mesh sums over q of the continuum integrands
rs = 2.0; kf = kfermi(rs); kap = np.sqrt(4/(pi*kf))
NMAX = 150000
th = np.zeros(NMAX + 1); th[np.arange(int(NMAX**0.5) + 1)**2] = 2; th[0] = 1
r3 = np.rint(fftconvolve(np.rint(fftconvolve(th, th)[:NMAX + 1]), th)[:NMAX + 1])
assert list(r3[:5]) == [1, 6, 12, 8, 6]
lg = np.linspace(np.log(0.01), np.log(6.05), 2500)
spG, spF = CubicSpline(lg, -G(np.exp(lg))), CubicSpline(lg, F(np.exp(lg), rs))
tailG = -(parts[2][1] @ G(np.exp(parts[2][0])))
tailF = parts[2][1] @ F(np.exp(parts[2][0]), rs)

def mesh(rho, sp, tail, nmin=1):
    n = np.arange(nmin, int((XCUT*rho)**2) + 1)
    return (r3[n]*sp(0.5*np.log(n) - np.log(rho))/(4*pi*n**1.5)).sum() + tail

erpa = e_rpa(rs)
c2, c3 = -3*kf*Z1/(16*pi**2), -3**0.5*kf**2*kap/(16*pi)
print(f"rs = {rs} bohr; kF = {kf:.5f} 1/bohr; kappa = {kap:.5f}; rho/n = {(3/(8*pi))**(1/3):.5f}")
print(f"RPA converged = {erpa:.6f} Ha = {erpa*EV:.4f} eV")
print(f"RPA mesh error coefficients: rho^-2: {c2:.5f} Ha; rho^-3: {c3:.5f} Ha")
e2 = {}
for n in (8, 16, 32, 64, 128):
    rho = (3/(8*pi))**(1/3)*n
    e2[n], er = mesh(rho, spG, tailG), mesh(rho, spF, tailF)
    law = -C*(np.log(rho) + lnb + A)
    print(f"n={n} rho={rho:.3f}: e2d={e2[n]:.6f} law={law:.6f} RPA={er:.6f} Ha")
    assert abs(e2[n] - law) < 0.02/rho**2 + 1e-6
    if n in (32, 64):
        pred = c2/rho**2 + c3/rho**3
        print(f"   RPA mesh error = {er - erpa:.3e} Ha; predicted = {pred:.3e} Ha")
        assert abs((er - erpa)/pred - 1) < 0.03
step = e2[128] - e2[64]
print(f"e2d step n=64->128 = {step:.6f} Ha = {step*EV:.4f} eV; e2d(128) = {e2[128]*EV:.4f} eV")
assert abs(step + C*np.log(2)) < 1e-5

# fully discrete closed-shell sums
def occupied(ncut):
    r = np.arange(-int(ncut**0.5), int(ncut**0.5) + 1)
    K = np.array(np.meshgrid(r, r, r)).reshape(3, -1)
    return K[:, (K**2).sum(0) <= ncut]

def discrete(ncut, nq):
    K = occupied(ncut); k2 = (K**2).sum(0); tot = 0.0; M = int(nq**0.5)
    room = ncut - k2
    for a in range(1, M + 1):
        for b in range(a + 1):
            sab = 2*(a*K[0] + b*K[1]) + a*a + b*b
            for c in range(b + 1):
                m2 = a*a + b*b + c*c
                if m2 > nq:
                    break
                perm = 1 if a == c else (3 if (a == b or b == c) else 6)
                mult = perm*2**(1 + (b > 0) + (c > 0))
                s = sab + (2*c*K[2] + c*c)
                h = np.bincount(s[s > room]).astype(float)
                nf = 1 << int(2*len(h)).bit_length()
                cv = np.fft.irfft(np.fft.rfft(h, nf)**2, nf)[2:2*len(h) - 1]
                tot += mult/m2**2*(cv/np.arange(2, 2*len(h) - 1)).sum()
    return -tot/(2*pi**4*K.shape[1])

occ = occupied(2).T; allv = occupied(30).T; vir = allv[(allv**2).sum(1) > 2]
Lbox = 5.0; D = 2*pi/Lbox; brute = 0.0
for i in occ:
    q2 = ((vir - i)**2).sum(1); a = vir[q2 <= 9]; qa = q2[q2 <= 9]
    for j in occ:
        b2 = ((i + j - a)**2).sum(1); ok = b2 > 2
        den = D*D/2*((a**2).sum(1) + b2 - i @ i - j @ j)
        brute -= 2*((4*pi/(D*D*qa[ok]*Lbox**3))**2/den[ok]).sum()
assert abs(brute/(2*len(occ)) - discrete(2, 9)) < 1e-10

# shell noise: at these rho largely from the excess dN of (100) columns, which
# oscillates in rho with several strong periods; size ~ rho^(-3/2);
# every Fermi cut |k|^2 <= ncut in a unit window of rho enters the mean with equal
# weight, which reduces the noise but does not remove it
lr, ed, seen100, pred100 = [], [], [], []
for r0 in (4, 6, 8, 10):
    rows = []
    for ncut in range(r0*r0, (r0 + 1)**2):
        if r3[ncut] == 0:                 # empty shell: same state as the previous cut
            rows.append(rows[-1]); continue
        K = occupied(ncut); no = K.shape[1]
        rho = (3*no/(4*pi))**(1/3); nq = int((2.2*rho)**2)
        e = discrete(ncut, nq) + mesh(rho, spG, tailG, nq + 1)
        ref = mesh(rho, spG, tailG)
        assert abs(e - ref) < 0.3*rho**-1.5   # about four times the circle-count rms
        dN = (K[0] == 0).sum() - pi*rho**2
        seen100.append((discrete(ncut, 1) + 6*G(1/rho)[0]/(4*pi))*rho**1.5)
        pred100.append(-6*2*pi*rho*dN/(2*pi**4*no)*rho**1.5)
        rows.append((np.log(rho), e, ref))
    rows = np.array(rows); mean = rows.mean(0)
    print(f"shells rho {r0}-{r0 + 1}: <ln rho>={mean[0]:.4f} discrete={mean[1]:.5f} "
          f"mesh={mean[2]:.5f} worst={abs(rows[:, 1] - rows[:, 2]).max():.5f} Ha")
    assert abs(mean[1] - mean[2]) < 6e-3
    lr.append(mean[0]); ed.append(mean[1])
slope = np.polyfit(lr, ed, 1)[0]
corr = np.corrcoef(seen100, pred100)[0, 1]
print(f"discrete slope d e2d/d ln rho = {slope:.5f} Ha")
print(f"correlation of (100) deviation with column-count estimate = {corr:.3f}")
assert abs(slope/C + 1) < 0.10
assert corr > 0.85
K = occupied(26); no = K.shape[1]; rho = (3*no/(4*pi))**(1/3); ncol = (K[0] == 0).sum()
print(f"N={2*no} rho={rho:.3f}: columns={ncol}; pi rho^2={pi*rho**2:.2f}")
print(f"   (100) deviation = {discrete(26, 1) + 6*G(1/rho)[0]/(4*pi):.5f} Ha; "
      f"estimate = {-6*rho*(ncol - pi*rho**2)/(pi**3*no):.5f} Ha")

# exchange term: azimuthal average of 1/|k+p|^2 on the Fermi sphere
for m1, m2 in ((0.2, 0.5), (0.05, 0.1), (0.9, 0.7)):
    av = quad(lambda p: 1/(2 + 2*m1*m2 + 2*np.sqrt((1 - m1**2)*(1 - m2**2))*np.cos(p)),
              0, pi, limit=200)[0]/pi
    assert abs(av*2*(m1 + m2) - 1) < 1e-7
print(f"exchange integrand per ln x at small x = +{3*J2/(4*pi**2):.5f} x^2 Ha")

# gapped band: 1D cosine potential, overlaps against k.p
Gs = np.arange(-10, 11); V, k0, q = 0.2, 0.2, 1e-3
band = lambda k: np.linalg.eigh(np.diag((k + Gs)**2/2) + V*(np.eye(21, k=1) + np.eye(21, k=-1)))
ov = (band(k0 + q/2)[1].T @ band(k0 - q/2)[1][:, 0])**2
en, cc = band(k0); pm = cc.T @ ((k0 + Gs)*cc[:, 0])
kp = (pm[1:]**2/(en[1:] - en[0])**2).sum()
assert abs(ov[1:].sum()/(q*q*kp) - 1) < 1e-4 and abs(ov[0] - 1) < 1e-4
print(f"1D model V={V} Ha, k={k0}, q={q} 1/bohr: intraband weight = {ov[0]:.7f}")
print(f"   interband weight/q^2 = {ov[1:].sum()/q**2:.5f}; k.p = {kp:.5f} bohr^2")

# Hartree-Fock energies in the denominators, thin shell
lam = 1/(pi*kf)
ehf = lambda d: d + d*d/2 + 2*lam*d*(2 + d)/(4*(1 + d))*np.log((2 + d)/abs(d))
m_, wm = panels(0, 1, 1, 30); t_, wt = panels(0, 1, 1, 24)
def G_hf(x):
    a = (ehf(np.outer(m_, 1 - t_)*x) - ehf(-np.outer(m_, t_)*x)).ravel()
    w = np.outer(wm*m_, wt).ravel()
    return 3/pi**2*x*(w @ (1/(a[:, None] + a[None, :])) @ w)
gh = [G_hf(x) for x in (1e-4, 1e-6, 1e-8)]
sl = (C/gh[2] - C/gh[1])/np.log(100)
print(f"G_HF(1e-4,1e-6,1e-8) = {gh[0]:.5f} {gh[1]:.5f} {gh[2]:.5f} Ha")
print(f"d(C/G_HF)/d ln(1/x) = {sl:.5f}; lambda = {lam:.5f}")
assert abs(sl/lam - 1) < 0.01

# RPA limits, high-density law, comparison with the PW92 fit to RPA
x = 1e-3
assert abs(F(x, rs)[0]/(-3*kf/(4*pi)*x**2 + 3**0.5/4*kf**2*kap*x**3) - 1) < 1e-4
assert abs(F(1.0, 1e-4)[0]/G(1.0)[0] + 1) < 1e-3
for x in (0.05, 0.5, 1.0, 2.0):
    print(f"rs=2: F(x={x}) = {F(x, rs)[0]:.6f} Ha; -G = {-G(x)[0]:.6f} Ha")
xc = lambda r: np.sqrt(4/(pi*kfermi(r)))*np.exp(lnR/2 - 0.25)
c0 = C*(np.log(xc(1.0)) - lnb)
print(f"<ln R> = {lnR:.5f}; xc/kappa = {np.exp(lnR/2 - 0.25):.5f}; c0 = {c0:.5f} Ha")
for r in (1e-4, 1e-3):
    ex, law = e_rpa(r), C/2*np.log(r) + c0
    print(f"rs={r}: RPA = {ex:.6f} Ha; (C/2) ln rs + c0 = {law:.6f} Ha")
    assert abs(ex - law) < 0.1*r + 1e-6   # next order is rs ln rs
for r in (1.0, 2.0, 5.0):
    fit = libxc.eval_xc('LDA_C_PW_RPA', np.array([3/(4*pi*r**3)]), spin=0, deriv=0)[0][0]
    print(f"rs={r}: RPA = {e_rpa(r):.5f} Ha; PW92-RPA fit = {fit:.5f} Ha")
    assert abs(e_rpa(r) - fit) < 1e-3     # accuracy of the fit
print("tests ok")
```

Running it gives:

```
C = 0.062181 Ha; C ln2 = 0.043101 Ha = 1.1728 eV
C/3 = 0.020727 Ha; C/2 = 0.031091 Ha
int mu mu'/(mu+mu') = 0.204569; int R^2 du = 0.321336; int R du = 0.785398
G(x=0.01) = 0.062180 Ha
G(x=0.5) = 0.059042 Ha
G(x=1.0) = 0.049951 Ha
G(x=2.0) = 0.019349 Ha
G(x=3.0) = 0.005257 Ha
ln b = 0.41293; b = 1.51124; A = 0.30414; Z(1) = -2.83730
rs = 2.0 bohr; kF = 0.95958 1/bohr; kappa = 1.15190; rho/n = 0.49237
RPA converged = -0.061801 Ha = -1.6817 eV
RPA mesh error coefficients: rho^-2: 0.05172 Ha; rho^-3: -0.03655 Ha
n=8 rho=3.939: e2d=-0.130019 law=-0.129834 RPA=-0.059025 Ha
n=16 rho=7.878: e2d=-0.172981 law=-0.172935 RPA=-0.061040 Ha
n=32 rho=15.756: e2d=-0.216047 law=-0.216036 RPA=-0.061602 Ha
   RPA mesh error = 1.992e-04 Ha; predicted = 1.990e-04 Ha
n=64 rho=31.512: e2d=-0.259140 law=-0.259137 RPA=-0.061750 Ha
   RPA mesh error = 5.093e-05 Ha; predicted = 5.092e-05 Ha
n=128 rho=63.024: e2d=-0.302238 law=-0.302238 RPA=-0.061788 Ha
e2d step n=64->128 = -0.043099 Ha = -1.1728 eV; e2d(128) = -8.2243 eV
shells rho 4-5: <ln rho>=1.5038 discrete=-0.13835 mesh=-0.13824 worst=0.00954 Ha
shells rho 6-7: <ln rho>=1.8727 discrete=-0.16082 mesh=-0.16111 worst=0.00584 Ha
shells rho 8-9: <ln rho>=2.1405 discrete=-0.17803 mesh=-0.17773 worst=0.00703 Ha
shells rho 10-11: <ln rho>=2.3520 discrete=-0.19117 mesh=-0.19087 worst=0.00338 Ha
discrete slope d e2d/d ln rho = -0.06240 Ha
correlation of (100) deviation with column-count estimate = 0.991
N=1174 rho=5.194: columns=89; pi rho^2=84.76
   (100) deviation = -0.00731 Ha; estimate = -0.00726 Ha
exchange integrand per ln x at small x = +0.01468 x^2 Ha
1D model V=0.2 Ha, k=0.2, q=0.001 1/bohr: intraband weight = 0.9999992
   interband weight/q^2 = 0.80084; k.p = 0.80084 bohr^2
G_HF(1e-4,1e-6,1e-8) = 0.01349 0.01013 0.00811 Ha
d(C/G_HF)/d ln(1/x) = 0.33182; lambda = 0.33172
rs=2: F(x=0.05) = -0.000518 Ha; -G = -0.062150 Ha
rs=2: F(x=0.5) = -0.021490 Ha; -G = -0.059042 Ha
rs=2: F(x=1.0) = -0.034141 Ha; -G = -0.049951 Ha
rs=2: F(x=2.0) = -0.018120 Ha; -G = -0.019349 Ha
<ln R> = -0.55066; xc/kappa = 0.59136; c0 = -0.07110 Ha
rs=0.0001: RPA = -0.357459 Ha; (C/2) ln rs + c0 = -0.357455 Ha
rs=0.001: RPA = -0.285892 Ha; (C/2) ln rs + c0 = -0.285866 Ha
rs=1.0: RPA = -0.07880 Ha; PW92-RPA fit = -0.07874 Ha
rs=2.0: RPA = -0.06180 Ha; PW92-RPA fit = -0.06180 Ha
rs=5.0: RPA = -0.04247 Ha; PW92-RPA fit = -0.04249 Ha
tests ok
```
